# Damping of a ferrimagnet near angular-momentum compensation: verification in Python

```python
# Result under test: in a two-sublattice ferrimagnet with rigid antiparallel
# coupling, the ferromagnetic-like mode has damping ratio
#   Im(omega)/|Re(omega)| = eta/|ds|,
#   ds = s1-s2, eta = alpha1*s1+alpha2*s2, s_i = M_i/gamma_i,
# which diverges at ds=0. Finite exchange E and weak damping replace |ds| by
#   sqrt(ds^2 + 4*s1*s2*C/E), C = transverse stiffness of the rigid pair.
# M: magnetization (A/m); E, K, C: energy densities (J/m^3); B: field (T);
# gamma: gyromagnetic ratio (rad/s/T); alpha: Gilbert damping of a sublattice.
# Time factor exp(i*omega*t): decay means Im(omega)>0.
import numpy as np
from scipy.constants import hbar, k as kB, mu_0, physical_constants

muB = physical_constants["Bohr magneton"][0]
base = dict(M=np.array([5.0e5, 4.0e5]), g=np.array([2.2, 2.0]), E=5.0e7,
            K=np.array([2.0e4, 1.0e4]), B=0.0, alpha=np.array([0.010, 0.008]))


def change(**new):
    return {**base, **new}


def spin_density(p):
    return p["M"] * hbar / (p["g"] * muB)


def energy(m, p):
    v = m.reshape(2, 3)
    mz = v[:, 2]
    net = np.sum(p["M"] * mz)
    return (p["E"] * np.sum(v[0] * v[1]) - np.sum(p["K"] * mz**2)
            - p["B"] * net + 0.5 * mu_0 * net**2)


def gradient(m, p):
    # A unit-step central difference is exact for a quadratic energy.
    return np.array([(energy(m + e, p) - energy(m - e, p)) / 2
                     for e in np.eye(6)]).reshape(2, 3)


def velocity(m, p):
    # Explicit form of the Landau-Lifshitz-Gilbert equation for unit vectors.
    v = m.reshape(2, 3)
    s = spin_density(p)[:, None]
    al = p["alpha"][:, None]
    torque = np.cross(v, gradient(m, p)) / s
    return (torque + al * np.cross(v, torque)) / (1 + al**2)


def modes(p):
    # Complex-step Jacobian of the nonlinear motion about m1=+z, m2=-z.
    start = np.array([0, 0, 1, 0, 0, -1], dtype=complex)
    index = [0, 3, 1, 4]
    h = 1e-20
    jac = np.zeros((4, 4))
    for col, j in enumerate(index):
        m = start.copy()
        m[j] += 1j * h
        jac[:, col] = velocity(m, p).reshape(6)[index].imag / h
    size = np.max(np.abs(jac))
    assert np.allclose(jac[:2, :2], jac[2:, 2:], rtol=0, atol=1e-12 * size)
    assert np.allclose(jac[:2, 2:], -jac[2:, :2], rtol=0, atol=1e-12 * size)
    lam, vec = np.linalg.eig(jac[:2, :2] + 1j * jac[2:, :2])
    w = -1j * lam
    order = np.argsort(np.abs(w))
    return w[order], vec[:, order]


def stiffness(p):
    field = p["B"] - mu_0 * (p["M"][0] - p["M"][1])
    return 2 * p["K"] + field * p["M"] * np.array([1, -1])


def secular_roots(p):
    s, al, E = spin_density(p), p["alpha"], p["E"]
    c1, c2 = stiffness(p)
    a, b = s[0] * (1 - 1j * al[0]), s[1] * (1 + 1j * al[1])
    return np.roots([a * b, E * (a - b) + a * c2 - b * c1,
                     -(E * (c1 + c2) + c1 * c2)])


def summary(p):
    s = spin_density(p)
    return s, s[0] - s[1], np.sum(p["alpha"] * s), np.sum(stiffness(p))


def ratio(w):
    return w.imag / abs(w.real)


def saturated(p):
    s, ds, eta, C = summary(p)
    return eta / np.sqrt(ds**2 + 4 * s[0] * s[1] * C / p["E"])


M1 = base["M"][0]
M2_comp = M1 * base["g"][1] / base["g"][0]
scan = [3.5e5, 4.0e5, 4.4e5, M2_comp, 4.7e5, M1]

# Energy-loss law and implicit Gilbert equation at random orientations.
rng = np.random.default_rng(4)
for _ in range(5):
    v = rng.normal(size=(2, 3))
    v /= np.linalg.norm(v, axis=1)[:, None]
    p = change(B=0.3, alpha=np.array([0.2, 0.1]))
    s = spin_density(p)
    dot, grad = velocity(v.ravel(), p), gradient(v.ravel(), p)
    loss = -np.sum(p["alpha"] * s * np.sum(dot**2, axis=1))
    assert np.isclose(np.sum(grad * dot), loss, rtol=1e-8)
    right = (np.cross(v, grad) / s[:, None]
             + p["alpha"][:, None] * np.cross(v, dot))
    assert np.allclose(dot, right, rtol=1e-8, atol=1e-10 * np.abs(dot).max())

# Secular equation against the differentiated nonlinear motion.
worst_secular = 0.0
for M2 in scan:
    for B in (0.0, 0.1):
        p = change(M=np.array([M1, M2]), B=B)
        w = modes(p)[0]
        w = w[np.argsort(w.real)]
        r = secular_roots(p)
        r = r[np.argsort(r.real)]
        worst_secular = max(worst_secular, np.max(np.abs(w / r - 1)))
        assert np.all(w.imag > 0)
assert worst_secular < 1e-8

# Rigid limit on both sides of compensation, and at equal magnetizations.
rigid_rows = []
worst_rigid = 0.0
for x in (0.1, 0.01, 0.001, -0.001, -0.01, -0.1, None):
    M2 = M1 if x is None else M2_comp * (1 - x)
    p = change(M=np.array([M1, M2]), E=1e13)
    s, ds, eta, C = summary(p)
    w = modes(p)[0][0]
    err = max(abs(ratio(w) * abs(ds) / eta - 1),
              abs(w.imag * (ds**2 + eta**2) / (C * eta) - 1))
    worst_rigid = max(worst_rigid, err)
    assert np.sign(w.real) == np.sign(ds)
    assert w.imag < C / eta * (1 + 1e-3)
    if x is not None and x > 0:
        rigid_rows.append((x, ratio(w), w.imag))
assert worst_rigid < 2e-3

# Saturation formula: weak damping, error must fall as exchange grows.
errors = []
for E in (base["E"], 100 * base["E"]):
    e = 0.0
    for M2 in scan:
        p = change(M=np.array([M1, M2]), E=E, alpha=1e-3 * base["alpha"])
        e = max(e, abs(ratio(modes(p)[0][0]) / saturated(p) - 1))
    errors.append(e)
assert errors[0] < 0.05 and errors[1] < 0.2 * errors[0]

# Symmetric compensation point: closed solution below and above threshold.
c = 3.0e4
E = base["E"]
threshold_sym = np.sqrt(c * (2 * E + c)) / E
for al in (0.5 * threshold_sym, 2.0 * threshold_sym):
    p = change(M=np.array([M1, M1]), g=np.array([2.0, 2.0]),
               K=np.array([c / 2, c / 2]), alpha=np.array([al, al]))
    w = modes(p)[0]
    s0 = spin_density(p)[0]
    root = np.sqrt(complex(c * (2 * E + c) - al**2 * E**2))
    closed = (1j * al * (E + c) + np.array([1, -1]) * root) / (s0 * (1 + al**2))
    for z in closed:
        assert np.min(np.abs(w - z)) < 1e-7 * abs(z)
    stopped = np.all(np.abs(w.real) < 1e-6 * np.abs(w.imag))
    assert stopped == (al > threshold_sym)

# Worked example at compensation.
pc = change(M=np.array([M1, M2_comp]))
s, ds, eta, C = summary(pc)
wc, vc = modes(pc)
canting = abs(vc[0, 0] + vc[1, 0]) / abs(vc[0, 0])
small = np.sqrt(C / pc["E"])
assert abs(canting / small - 1) < 0.05

print("INPUTS (round values, rough GdFeCo regime)")
print(f"M1 = {M1/1e3:.0f} kA/m; g1, g2 = {base['g'][0]}, {base['g'][1]}")
print(f"alpha1, alpha2 = {base['alpha'][0]}, {base['alpha'][1]}")
print(f"exchange E = {base['E']/1e6:.0f} MJ/m3; applied field = {base['B']} T")
print(f"K1, K2 = {base['K'][0]/1e3:.0f}, {base['K'][1]/1e3:.0f} kJ/m3")
print(f"s1 = {s[0]*1e6:.4f} uJ s/m3")
print(f"exchange field on sublattice 1, E/M1 = {base['E']/M1:.0f} T")
print("SCAN: f is signed by precession sense; rate = Im omega")
print("M2 kA/m | ds/s1 | C kJ/m3 | f GHz | rate 1/ns | full | formal | saturated")
for M2 in scan:
    p = change(M=np.array([M1, M2]))
    sp, d, et, Cp = summary(p)
    w = modes(p)[0][0]
    formal = "infinite" if abs(d) < 1e-12 * sp[0] else f"{et/abs(d):.4f}"
    x = 0.0 if abs(d) < 1e-12 * sp[0] else d / sp[0]
    print(f"{M2/1e3:.1f} | {x:.4f} | {Cp/1e3:.2f} | {w.real/2/np.pi/1e9:.2f}"
          f" | {w.imag/1e9:.2f} | {ratio(w):.4f} | {formal} | {saturated(p):.4f}")
print("AT ANGULAR-MOMENTUM COMPENSATION")
print(f"M2 = {M2_comp/1e3:.2f} kA/m; M1-M2 = {(M1-M2_comp)/1e3:.2f} kA/m")
print(f"eta = {eta*1e6:.5f} uJ s/m3; C = {C/1e3:.2f} kJ/m3")
print(f"other mode: f = {wc[1].real/2/np.pi/1e9:.2f} GHz,"
      f" rate = {wc[1].imag/1e9:.2f} 1/ns")
print(f"amplitude decay time of listed mode = {1e12/wc[0].imag:.2f} ps")
print(f"canting |psi1+psi2|/|psi1| = {canting:.4f}; sqrt(C/E) = {small:.4f}")
print(f"mean alpha = {np.mean(base['alpha']):.4f};"
      f" needed to stop precession, about {small:.4f}")
print(f"rigid-limit largest rate C/eta = {C/eta/1e9:.1f} 1/ns")
print("RIGID LIMIT, E = 1e13 J/m3: ds/s1 | damping ratio | rate 1/ns")
for x, r, rate in rigid_rows:
    print(f"{x:.3f} | {r:.4f} | {rate/1e9:.2f}")

# Effects left out of the uniform, zero-temperature linear model.
T = 300.0
slope = 1.5e3
window = 2 * np.sqrt(s[0] * s[1] * C / pc["E"])
gamma2 = base["g"][1] * muB / hbar
print("NEGLECTED EFFECTS")
print(f"chosen |dM2/dT| = {slope/1e3:.1f} kA/m/K; temperature = {T:.0f} K")
print(f"saturation crossover scale |ds|/s1 = {window/s[0]:.4f},"
      f" or {window*gamma2/slope:.1f} K")
for M2 in (4.0e5, M2_comp):
    f = []
    for shift in (-slope, 0.0, slope):
        w = modes(change(M=np.array([M1, M2 + shift])))[0]
        f.append(w[w.real > 0][0])
    spread = abs(f[2].real - f[0].real) / 2
    print(f"M2 = {M2/1e3:.1f} kA/m: shift of Re omega per 1 K"
          f" = {spread/1e9:.2f} 1/ns, over rate = {spread/f[1].imag:.3f}")
volume = 50e-9 * 50e-9 * 10e-9
tilt = np.sqrt(2 * kB * T / (C * volume))
print(f"rms thermal tilt, 50x50x10 nm3 patch = {tilt:.4f} rad"
      f" = {np.degrees(tilt):.2f} deg")
print("TEST ERRORS (relative, largest)")
print(f"secular equation {worst_secular:.1e}; rigid limit {worst_rigid:.1e}")
print(f"saturation formula, weak damping: {errors[0]:.4f} at E,"
      f" {errors[1]:.6f} at 100 E")
print(f"symmetric case: threshold alpha = {threshold_sym:.5f}")
print("finished without a failed check")
```

Output:

```
INPUTS (round values, rough GdFeCo regime)
M1 = 500 kA/m; g1, g2 = 2.2, 2.0
alpha1, alpha2 = 0.01, 0.008
exchange E = 50 MJ/m3; applied field = 0.0 T
K1, K2 = 20, 10 kJ/m3
s1 = 2.5844 uJ s/m3
exchange field on sublattice 1, E/M1 = 100 T
SCAN: f is signed by precession sense; rate = Im omega
M2 kA/m | ds/s1 | C kJ/m3 | f GHz | rate 1/ns | full | formal | saturated
350.0 | 0.2300 | 31.73 | 8.26 | 3.55 | 0.0683 | 0.0703 | 0.0690
400.0 | 0.1200 | 47.43 | 22.41 | 17.85 | 0.1268 | 0.1420 | 0.1279
440.0 | 0.0320 | 55.48 | 61.47 | 95.88 | 0.2482 | 0.5545 | 0.2433
454.5 | 0.0000 | 57.40 | 99.47 | 172.94 | 0.2767 | infinite | 0.2656
470.0 | -0.0340 | 58.87 | -62.65 | 94.79 | 0.2408 | 0.5374 | 0.2354
500.0 | -0.1000 | 60.00 | -32.25 | 30.82 | 0.1521 | 0.1880 | 0.1521
AT ANGULAR-MOMENTUM COMPENSATION
M2 = 454.55 kA/m; M1-M2 = 45.45 kA/m
eta = 0.04652 uJ s/m3; C = 57.40 kJ/m3
other mode: f = -101.71 GHz, rate = 175.46 1/ns
amplitude decay time of listed mode = 5.78 ps
canting |psi1+psi2|/|psi1| = 0.0333; sqrt(C/E) = 0.0339
mean alpha = 0.0090; needed to stop precession, about 0.0339
rigid-limit largest rate C/eta = 1234.0 1/ns
RIGID LIMIT, E = 1e13 J/m3: ds/s1 | damping ratio | rate 1/ns
0.100 | 0.1720 | 32.07
0.010 | 1.7920 | 936.19
0.001 | 17.9913 | 1229.64
NEGLECTED EFFECTS
chosen |dM2/dT| = 1.5 kA/m/K; temperature = 300 K
saturation crossover scale |ds|/s1 = 0.0678, or 20.5 K
M2 = 400.0 kA/m: shift of Re omega per 1 K = 4.43 1/ns, over rate = 0.248
M2 = 454.5 kA/m: shift of Re omega per 1 K = 31.87 1/ns, over rate = 0.184
rms thermal tilt, 50x50x10 nm3 patch = 0.0760 rad = 4.35 deg
TEST ERRORS (relative, largest)
secular equation 4.2e-13; rigid limit 3.9e-05
saturation formula, weak damping: 0.0107 at E, 0.000384 at 100 E
symmetric case: threshold alpha = 0.03465
finished without a failed check
```
